# Time-stepping the free-propagator Kadanoff–Baym ansatz for electrons and optical phonons

Electrons are placed suddenly in a narrow energy interval of an otherwise empty band. If they emit optical phonons of one frequency, the golden rule predicts copies of the initial distribution, each one phonon energy below the last. Yet during a fraction of a phonon period an electron cannot resolve that energy. The scheme below follows the broad early transitions and their sharpening into replicas without storing the electron history.

## Model and conventions

Atomic units are used in the algebra, so $\hbar=1$. The electrons are homogeneous, with

$$H=\sum_j E_jc_j^\dagger c_j+\omega\sum_q b_q^\dagger b_q+\sum_{ij}g_{ji}c_j^\dagger c_iB_{ji}.$$

Here $B_{ji}=b_q+b_{-q}^\dagger$, with $q$ the momentum difference of $j$ and $i$, and $g_{ij}=g_{ji}^*$. Spin is conserved, and the $q=0$ mean field is omitted. Phonons stay in equilibrium with mean number $N$. At $t=0$ electrons and phonons are uncorrelated and $\langle c_j^\dagger c_i\rangle=f_j\delta_{ij}$.

Define

$$G_j^<(t,t')=i\langle c_j^\dagger(t')c_j(t)\rangle,\qquad G_j^>(t,t')=-i\langle c_j(t)c_j^\dagger(t')\rangle.$$

Thus $G_j^<(t,t)=if_j$ and $G_j^>(t,t)=-i(1-f_j)$.

## From two times to one

The Kadanoff–Baym equation for the first time argument is

$$(i\partial_t-E_j)G_j^<(t,t')=\int_0^\infty ds\,[\Sigma_j^RG_j^<+\Sigma_j^<G_j^A],$$

where the first factor of each product has arguments $(t,s)$ and the second $(s,t')$. At $t'=t$ we insert $\Sigma^R(t,s)=\theta(t-s)(\Sigma^>-\Sigma^<)$ and $G^A(s,t)=-\theta(t-s)(G^>-G^<)$. The two $\Sigma^<G^<$ terms cancel, leaving

$$I_j=\int_0^t ds\,[\Sigma_j^>(t,s)G_j^<(s,t)-\Sigma_j^<(t,s)G_j^>(s,t)].$$

The equation for the second time is the adjoint. Subtracting it cancels $E_j$ and adds $I_j^*$. Since $i\,d(if_j)/dt=-df_j/dt$,

$$\frac{df_j}{dt}=-2\,\mathrm{Re}\,I_j.$$

For the self-energy, the interaction drives $c_j$ through $A_j=\sum_i g_{ji}c_iB_{ji}$. The second Born approximation factorizes $\Sigma_j^>=-i\langle A_j(t)A_j^\dagger(s)\rangle$ and $\Sigma_j^<=i\langle A_j^\dagger(s)A_j(t)\rangle$ into electron and phonon averages. With $\tau=t-s$, the phonon averages are

$$\langle B(t)B^\dagger(s)\rangle=(N+1)e^{-i\omega\tau}+Ne^{i\omega\tau},$$
$$\langle B^\dagger(s)B(t)\rangle=Ne^{-i\omega\tau}+(N+1)e^{i\omega\tau}.$$

The electron functions still have two times. The generalized Kadanoff–Baym ansatz closes them:

$$G^{\lessgtr}(t,s)=i[G^R(t,s)G^{\lessgtr}(s,s)-G^{\lessgtr}(t,t)G^A(t,s)].$$

We take the free propagator $G_j^R(t,s)=-i\theta(t-s)e^{-iE_j(t-s)}$. For $s<t$ this gives

$$G_i^<(t,s)=if_i(s)e^{-iE_i\tau},\qquad G_j^>(s,t)=-i[1-f_j(s)]e^{iE_j\tau}.$$

The occupation is taken at the earlier time, which preserves causality.

The gain is $2\,\mathrm{Re}\int\Sigma_j^<G_j^>$. The factors $i$ and $-i$ multiply to $+1$, so it becomes

$$2\sum_i|g_{ji}|^2\int_0^tds\,f_i(1-f_j)\{(N+1)\cos[(E_i-E_j-\omega)\tau]+N\cos[(E_i-E_j+\omega)\tau]\}.$$

The loss follows from $\Sigma_j^>G_j^<$: exchange $i$ and $j$ inside the integrand and change the overall sign. Collecting terms with the same cosine gives

$$\Delta_{ij}=E_i-E_j-\omega,$$
$$S_{ij}=(N+1)f_i(1-f_j)-Nf_j(1-f_i),$$
$$K_{ij}(t)=\int_0^tds\,e^{i\Delta_{ij}(t-s)}S_{ij}(s),$$
$$\frac{df_j}{dt}=\sum_i(\Phi_{ij}-\Phi_{ji}),\qquad \Phi_{ij}=2|g_{ij}|^2\,\mathrm{Re}K_{ij}.$$

$\Phi_{ij}$ is the net flow from $i$ to $j$ accompanied by emission of one phonon. The term $-Nf_j(1-f_i)$ in $S_{ij}$ describes the reverse process, absorption. Off resonance $\Phi_{ij}$ can turn negative even at $N=0$, because the kernel oscillates and part of an earlier transfer is undone. Since every flow leaves one state and enters another, particle number is conserved.

## Removing the history integral

Differentiating the upper limit of $K$ gives $S$; differentiating the exponential gives $i\Delta K$. Hence

$$\dot K_{ij}=i\Delta_{ij}K_{ij}+S_{ij},\qquad K_{ij}(0)=0.$$

This is equivalent to the integral because the free exponential factorizes over successive intervals. Over a step $\delta$,

$$K(t+\delta)=e^{i\Delta\delta}K(t)+\int_t^{t+\delta}ds\,e^{i\Delta(t+\delta-s)}S(s).$$

The trapezoidal rule for the last integral gives

$$K_{n+1}=e^{i\Delta\delta}\left(K_n+\frac{\delta}{2}S_n\right)+\frac{\delta}{2}S_{n+1}.$$

For cells containing many states, let $w_i$ be the number of states in cell $i$, in any common normalization, and let $C_{ij}$ be $2|g|^2$ summed over the states of both cells. Then $\Phi_{ij}=C_{ij}\mathrm{Re}K_{ij}$ and the left side becomes $w_jdf_j/dt$.

```
D[i,j] = E[i] - E[j] - omega
U = exp(1j*D*dt);  K = 0;  rate = 0;  S = source(f)
repeat for each time step:
    base  = U*(K + dt*S/2)
    trial = f + dt*rate
    Snew  = source(trial)
    Phi   = C*(real(base) + dt*Snew/2)
    new_rate[j] = (sum_i Phi[i,j] - sum_i Phi[j,i])/w[j]
    f = f + dt*(rate + new_rate)/2
    S = source(f);  K = base + dt*S/2
    Phi = C*real(K)
    rate[j] = (sum_i Phi[i,j] - sum_i Phi[j,i])/w[j]
```

With $M$ cells and $N_t$ steps, the work scales as $N_tM^2$ and storage as $M^2$. Direct history summation needs work of order $N_t^2M^2$ and the stored past occupations. For $M=250$ and $N_t=800$, one pass over the matrix per step makes $5\times10^7$ entry updates, against about $2\times10^{10}$ history terms. The complex memory matrix occupies about 1 MB in double precision.

## Energy balance and the golden-rule limit

The flow $\Phi_{ij}$ changes the free energy of electrons plus phonons by $E_j-E_i+\omega=-\Delta_{ij}$. Therefore

$$\frac{d}{dt}(E_{\rm el}+\omega N_{\rm em})=-\sum_{ij}C_{ij}\Delta_{ij}\mathrm{Re}K_{ij}.$$

$N_{\rm em}$ is the net number of emitted phonons. Because $S$ is real, $d(\mathrm{Im}K)/dt=\Delta\,\mathrm{Re}K$. Integration gives

$$E_{\rm el}+\omega N_{\rm em}+E_{\rm int}=\text{constant},\qquad E_{\rm int}=\sum_{ij}C_{ij}\mathrm{Im}K_{ij}.$$

To identify $E_{\rm int}$, note that the equation of motion at equal times gives $I_j=i\langle c_j^\dagger A_j\rangle$, and that $\sum_jc_j^\dagger A_j$ is the interaction term of $H$. With the free propagators, $I_j=\sum_i|g_{ij}|^2(K_{ji}-K_{ij}^*)$, whose sum over $j$ is $i\sum_{ij}2|g_{ij}|^2\mathrm{Im}K_{ij}$. Thus $E_{\rm int}$ is the interaction energy within this approximation. The total is conserved, while the free energies alone are not.

If $S$ varies slowly, integrating the kernel gives

$$\Phi_{ij}\simeq C_{ij}S_{ij}\frac{\sin\Delta_{ij}t}{\Delta_{ij}}.$$

Integrating once more gives the transferred weight

$$P_{ij}=C_{ij}S_{ij}\frac{1-\cos\Delta_{ij}t}{\Delta_{ij}^2}
=\frac{C_{ij}S_{ij}t^2}{2}\left(\frac{\sin x}{x}\right)^2,\qquad x=\frac{\Delta_{ij}t}{2}.$$

For $|\Delta|t\ll1$ it grows as $t^2$, whether or not the transition is resonant. The squared bracket is one half at $x=\pm1.3916$. Since $\Delta=2x/t$, the full width at half maximum is $5.566/t$. The area over $\Delta$ is $\pi C_{ij}S_{ij}t$, so for a smooth continuum the flow tends to $\pi C_{ij}S_{ij}\delta(\Delta_{ij})$, the golden rule.

In that limit a Fermi–Dirac distribution at the bath temperature is stationary. On shell, $f_i(1-f_j)/[f_j(1-f_i)]=e^{-\omega/k_BT}=N/(N+1)$, so $S_{ij}=0$. Off shell $S_{ij}$ need not vanish: even a thermal electron distribution develops correlations when the interaction is switched on suddenly.

The sharpening has a limit. Integrating the transferred weight by parts for a changing source gives

$$\int_0^tds\,S(s)\frac{\sin\Delta(t-s)}{\Delta}
=\frac{S(t)-S(0)\cos\Delta t}{\Delta^2}-\int_0^tds\,\dot S(s)\frac{\cos\Delta(t-s)}{\Delta^2}.$$

Far off resonance, the first term follows the present source. It is a virtual dressing of the occupied states and does not accumulate like real scattering. The $S(0)$ term rings; an initial energy spread of standard deviation $\sigma$ averages it out only at times well beyond $\hbar/\sigma$, which is 82 fs in the example below.

## Polar coupling on an energy mesh

For a parabolic band of mass $m$ and polar optical phonons,

$$|g_q|^2=\frac{2\pi\omega\kappa}{Vq^2},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.$$

With $q^2=k^2+k'^2-2kk'\cos\theta$, the angular integral is

$$\int_{-1}^{1}\frac{d\cos\theta}{q^2}=\frac{L}{kk'},\qquad L=\ln\frac{k+k'}{|k-k'|}.$$

Using $k'dk'=m\,dE'$, a sum over final states becomes

$$\sum_{k'}|g_q|^2X(E')=\frac{\omega\kappa m}{2\pi k}\int dE'\,L(E,E')X(E').$$

Introduce $\alpha=\kappa\sqrt{m/(2\omega)}$ and $k=\sqrt{2mE}$. The prefactor is then $\alpha\omega\sqrt{\omega/E}/(2\pi)$. For cell width $h$ and $w_i=h\sqrt{E_i}$, multiplication by two and by $w_i$ gives

$$C_{ij}=\frac{h^2\alpha\omega\sqrt\omega}{\pi}L_{ij}.$$

This matrix is symmetric. At $i=j$ the logarithm is averaged over a cell: $-\ln|E-E'|$ becomes $1-\ln(h/2)$, hence $L_{ii}=\ln(4E_i)+1-\ln(h/2)$. The diagonal flow cancels from $df_i/dt$, but it must be kept in $N_{\rm em}$ and $E_{\rm int}$.

On shell, $k'/k=\sqrt{1-\omega/E}$ and $L=2\,\mathrm{artanh}(k'/k)=2\,\mathrm{arsinh}\sqrt{E/\omega-1}$. The emission rate in a dilute gas is therefore

$$\Gamma_{\rm em}=2\alpha\omega(N+1)\sqrt{\frac{\omega}{E}}\,\mathrm{arsinh}\sqrt{\frac E\omega-1},\qquad E>\omega.$$

Absorption has $N$ in place of $N+1$ and $\mathrm{arsinh}\sqrt{E/\omega}$. These rates, moving population by one phonon energy, define the golden-rule cascade used for comparison.

## An exactly solvable check

Four levels with momentum labels 0 to 3 have energies 0, 0.7, 1.9 and 1.1 phonon energies. Two spinless electrons start on the last two. All level pairs are coupled with equal strength $g$ through three phonon modes, with $N=0.04/0.96=0.0417$. The full Hamiltonian was diagonalized with five states per mode and compared with the scheme at $t=5/\omega$.

For $g=0.03$ and $0.015$ phonon energies, the largest occupation errors are $2.62\times10^{-4}$ and $1.70\times10^{-5}$. Their ratio, 15.47, is close to the 16 expected when terms through $g^2$ are right and the first error is of order $g^4$. Removing the Pauli factors gives a ratio of 3.96, so an error of order $g^2$ then remains. A separate step-halving test at $g=0.1$, with steps $0.1$, $0.05$ and $0.025$ in units of $1/\omega$, gives a change ratio of 4.00, as second-order stepping requires.

## A cascade in numbers

The example takes $m=0.067$ electron masses, $\omega=0.036$ eV, $\varepsilon_\infty=10.9$ and $\varepsilon_0=12.9$, which are model inputs chosen to resemble GaAs, not measured values. These give $\alpha=0.0716$. At 77 K, $N=0.0044$. The initial Gaussian is centred at 0.150 eV with standard deviation 0.008 eV. The gas is dilute, so Pauli factors are dropped. The mesh is 0.002 eV, the cutoff 0.5 eV and the step 0.5 fs.

The phonon period is 114.9 fs, so $\omega=2\pi/114.9=0.0547\ \mathrm{fs}^{-1}$. At 0.151 eV and $N=0$,

$$\Gamma_{\rm em}=2(0.0716)(0.0547)\sqrt{\frac{0.036}{0.151}}\,\mathrm{arsinh}\sqrt{\frac{0.151}{0.036}-1}
\simeq0.00514\ \mathrm{fs}^{-1}.$$

The slope of the summed transition weight between 200 and 400 fs agrees: 0.005143 against 0.005139 fs$^{-1}$. Including the bath, the scattering time at the centre is 193 fs.

The first replica is at $0.150-0.036=0.114$ eV. Between 10 and 20 fs its height, less the initial tail, grows by a factor 3.92. The quadratic law gives 4 and the cascade 1.90. At 20 fs, 0.81% of the electrons lie above 0.210 eV, against less than $10^{-6}$ in the cascade. By 400 fs this fraction has fallen to 0.083%; the last digit depends on the discretization, which moves it by 0.001–0.002 percentage points. Decay of the initial distribution is only part of the cause, because the replicas dress higher states too. At 400 fs the dressing term, evaluated with the occupations below 0.210 eV at that time, gives 0.30%. A run with phonon emission from the states above 0.210 eV switched off gives 0.31%. The further drop to 0.083% comes from that emission: the scheme stores only occupations, so it lets a virtual admixture scatter like real electrons. This is a limit of the approximation. The fractions also depend on the cutoff: at 30 eV, meaningful only as a limit of the parabolic model, they are 0.89% at 20 fs and 0.15% at 400 fs.

Sharpening shows in the valley at 0.096 eV, halfway to the second replica. Its occupation relative to the first replica is:

| Time (fs) | Ansatz | Cascade |
|---:|---:|---:|
| 20 | 0.867 | 0.087 |
| 100 | 0.555 | 0.106 |
| 200 | 0.347 | 0.129 |
| 400 | 0.215 | 0.177 |

A separate run, started in one cell with all $C_{ij}$ reduced tenfold, isolates the width law. At 150 fs the replica width is 0.0245 eV; the law gives $5.566(0.6582)/150=0.0244$ eV, with $\hbar=0.6582$ eV fs. At 300 fs the values are 0.0120 and 0.0122 eV. In the main run the initial full width is 0.0188 eV. For a constant source the transition width falls to this value at $5.566(0.6582)/0.0188\simeq195$ fs; a source decaying in 193 fs brings this forward to about 182 fs. Later the initial width dominates.

Let the distance from the cascade be the summed absolute population difference, divided by the summed absolute change of the cascade since $t=0$. It drops from 0.760 at 20 fs to 0.304 at 100 fs and 0.163 at 200 fs, but only to 0.152 at 400 fs. The approach has nearly stalled, and the run does not show that the difference vanishes later. At 400 fs the first replica is 0.346 of the initial peak, against 0.298 in the cascade. The run does not isolate the cause of this excess.

The energy account closes. By 400 fs the net count is 1.952 phonons per electron, with energy $1.952\times36=70.3$ meV. This count includes the virtual phonons that dress the electron, not only those left behind by real scattering. The mean electron energy has fallen from 150.2 to 84.4 meV, a loss of 65.8 meV. The free energies have therefore gained 4.5 meV, and the interaction energy is $-4.47$ meV. These values belong to the 0.5 eV cutoff; the balance closes at any cutoff, but its separate terms still move by up to about 1 meV, as shown below. The largest drift of the total at the recorded times is 0.0027 meV, and at fixed cutoff the interaction energy moves by about 0.003 meV with the discretization.

## Stability and failure modes

**Time step.** The rotation has unit modulus and does not amplify $K$. For constant $S$, the exact stationary response is $iS/\Delta$, whereas the discrete one is

$$K=i\frac{\delta}{2}\cot\left(\frac{\Delta\delta}{2}\right)S.$$

Their ratio is $1-(\Delta\delta)^2/12$ to leading order. Here the largest $|\Delta|\delta$ is $(0.536/0.6582)(0.5)=0.41$, an error of 1.4% in the most detuned response. Near $|\Delta|\delta=2\pi$ the cotangent diverges, so a remote transition masquerades as a resonance. The coupled update of $f$ is explicit and also needs $\delta^2\sum_jC_{ij}/w_i\ll1$; here the largest value, in the lowest cell, is about $2.5\times10^{-4}$. This is an accuracy condition, not a proof of nonlinear stability.

**Mesh recurrence.** Equally spaced detunings rephase after $2\pi\hbar/h$. For $h=0.002$ eV this is 2070 fs, well beyond the run. A run approaching that time needs a finer mesh.

**Energy cutoff.** At large $q$, $|\Delta|\propto q^2$ and the number of final states times $|g_q|^2$ is proportional to $dq$. The virtual population tail varies as $dq/q^4$, but its kinetic energy as $dq/q^2$. The missing energy thus falls only as $E_{\max}^{-1/2}$. Raising the cutoff from 0.5 to 0.75 eV shifts the mean energy at 400 fs by 0.17 meV and the replica height by $3\times10^{-5}$ of the initial peak. The 0.17 meV is not the whole cutoff error: at 30 eV the mean energy is 0.81 meV higher than at 0.5 eV, and the interaction energy is $-5.30$ instead of $-4.47$ meV. Refining the mesh to 0.0015 eV or halving the step shifts the mean energy by at most 0.002 meV.

**Occupation bounds.** The equation does not enforce $0\le f\le1$. At the recorded times the lowest value is $-6\times10^{-6}$ of the initial peak, but the violation grows later: continued to 800 fs, the run has more than twenty negative cells, the lowest holding $-0.0009$ of the electrons near 0.097 eV, in the valley between replicas. The late valley occupations are then no longer physical. Clipping the negative values would change the particle number and the energy balance.

**Missing collision broadening.** Free propagators keep phase memory indefinitely, although here $\hbar/\tau=3.4$ meV. Multiplying every memory kernel by $e^{-(t-s)/\tau}$, with $\tau=193$ fs, raises the valley ratio at 400 fs from 0.215 to 0.517 and lowers the replica from 0.346 to 0.280. Valley contrast is therefore sensitive to this omission. The damped run is a sensitivity estimate, not a better reference: exponential damping gives Lorentzian tails, and it adds $-\mathrm{Im}K/\tau$ to $d(\mathrm{Im}K)/dt$, which breaks the energy balance above: by 400 fs the free energies gain about 11 meV per electron, against 4.5 meV without damping.

## Relation to GaAs

An optical pulse does not prepare the electrons suddenly. A Gaussian pulse with the energy width used here has a duration of at least 97 fs (full width at half maximum). Because the hole takes part of the photon's excess energy, a spectrally broader pulse can give the same electron width: the limit becomes about 85 fs for a hole mass of 0.5 and 53 fs for 0.08 electron masses. The 10–50 fs stages therefore cannot be resolved as a sequel to such a pulse. The assumed density, $10^{15}\ \mathrm{cm}^{-3}$, is deliberately low. It gives a peak occupation of 0.001, a plasmon energy of 1.3 meV (screened by $\varepsilon_0$, as the mode lies far below the phonon; 1.4 meV with $\varepsilon_\infty$) and a Coulomb energy at the mean spacing of 1.1 meV, all small on their relevant scales of unity and 36 meV. Mean phonon heating is about $10^{-4}$ quanta per active mode, but polar emission concentrates it at small $q$. In the golden-rule limit the first emission alone adds up to 0.02 quanta at the smallest active $q$, about five times the thermal number at 77 K, though still small against one. The centre energy is 0.10 of a rough 1.5 eV gap, so nonparabolicity is not negligible: simple two-band models with this mass and gap raise the density of states at the centre by 22–26% and the emission rate by 6–7%, depending on the form used, before changes in the Bloch overlaps. The L valley, at roughly 0.29 eV, lies 0.14 eV above the centre. At 300 K, with the other parameters fixed, $N=0.33$ and the scattering time falls to 115 fs. Holes and carrier–carrier collisions are absent and their effect on the replicas has not been computed. The remaining values are in the numerical output.

## Table of computed values

```
Exact test, g = 0.03, 0.015 phonon energies: errors 2.62e-04, 1.70e-05
Error ratio on halving g: 15.47; no Pauli factors: 3.96
Change ratio on halving the time step: 4.00
Angular kernel vs momentum quadrature, relative error: 1.3e-04
Mass 0.067 m_e; phonon 0.036 eV; eps_inf 10.9; eps_static 12.9
Temperature 77 K; centre 0.150 eV; sigma 0.008 eV
Mesh 0.002 eV; cutoff 0.5 eV; time step 0.5 fs
Polar coupling alpha: 0.0716; phonon number N: 0.00442
Phonon period: 114.9 fs
Golden-rule scattering time at centre: 192.7 fs
Emission rate at 0.151 eV, N=0: kernel slope 0.005143, closed form 0.005139 1/fs
Width constant: 5.566 (width = constant*hbar/t)
Replica width at 150 fs: run 0.0245, law 0.0244 eV
Replica width at 300 fs: run 0.0120, law 0.0122 eV
Replica growth from 10 to 20 fs: GKBA x3.92, golden x1.90
Replica height / initial peak, and valley / replica (GKBA; golden rule):
  10 fs: height 0.0029; 0.0563, valley 0.872; 0.084
  20 fs: height 0.0114; 0.1068, valley 0.867; 0.087
  50 fs: height 0.0646; 0.2283, valley 0.778; 0.094
  100 fs: height 0.2044; 0.3520, valley 0.555; 0.106
  200 fs: height 0.3957; 0.4188, valley 0.347; 0.129
  400 fs: height 0.3462; 0.2977, valley 0.215; 0.177
Fraction above 0.210 eV (GKBA; golden), distance from cascade / cascade change:
  10 fs: 0.00849; 3.5e-07, distance 0.874
  20 fs: 0.00809; 7.2e-07, distance 0.760
  50 fs: 0.00617; 1.9e-06, distance 0.492
  100 fs: 0.00468; 3.7e-06, distance 0.304
  200 fs: 0.00260; 6.5e-06, distance 0.163
  400 fs: 0.00083; 7.7e-06, distance 0.152
Per electron: phonons emitted, free-energy gain, interaction energy (meV):
  10 fs: 0.0306, 1.764, -1.766
  20 fs: 0.0848, 2.377, -2.380
  50 fs: 0.2611, 3.409, -3.412
  100 fs: 0.5088, 3.109, -3.111
  200 fs: 1.0174, 3.639, -3.640
  400 fs: 1.9517, 4.472, -4.473
Largest total-energy drift: 0.0027 meV
Mean electron energy: start 0.15021 eV; at 400 fs GKBA 0.08443, golden 0.08194 eV
Lowest f / initial peak at listed times: -6.29e-06
Shifts at 400 fs: replica height, valley ratio, mean energy (meV):
  mesh 1.5 meV: +0.00001, -0.00001, +0.0012
  cutoff 0.75 eV: -0.00003, +0.00006, +0.1714
  step 0.25 fs: -0.00001, +0.00000, +0.0019
Collision width hbar/tau: 3.42 meV
Damped memory at 400 fs: height 0.2802, valley 0.517
Initial full width: 18.8 meV; shortest Gaussian pulse: 97 fs
Density 1e+15 cm^-3: peak occupation 0.00109
Plasmon energy: 1.37 meV; Coulomb energy at mean spacing: 1.12 meV
Mean added phonons per active mode: 1.3e-04
Centre / band gap (1.5 eV, rough): 0.100
L valley (rough 0.29 eV) above centre by 0.14 eV
At 300 K: N = 0.331, scattering time 115.0 fs
```
